# Choosing an FFT–Krylov Solver for Discrete Dipoles on a Grid: test program

```python
# RESULT UNDER TEST: for equal point dipoles on any subset of a cubic grid,
#   p_i/alpha - sum_j T(r_i-r_j) p_j = E0,  T_ab = (3 r_a r_b - delta_ab r^2)/r^5,
# a zero-padded FFT gives the interaction product exactly in N log N work, and
# conjugate gradients converge at a size-independent rate when 1/alpha exceeds
# the top of the infinite-lattice spectrum of T.
# Symbols: p dipole, alpha polarizability, E0 applied field, 4 pi eps0 = 1.
# Solver lengths are in cells, alpha in cell volumes, and the applied field is 1.
# x = (eps-1)/(eps+2); for a sphere x = 4 pi P/(3 V E0), P total dipole.
import time
from itertools import product
import numpy as np
from scipy import constants as const
from scipy import fft as sfft
from scipy.special import erfc


def make_interaction(shape, pad=2):
    """Return the function p -> T p on a grid; pad=1 is the faulty periodic version."""
    size = tuple(pad * n for n in shape)
    axes = [np.rint(np.fft.fftfreq(m) * m) for m in size]
    sep = np.meshgrid(*axes, indexing="ij")
    r2 = sep[0]**2 + sep[1]**2 + sep[2]**2
    keep = r2 > 0
    for s, n in zip(sep, shape):
        keep &= np.abs(s) < n
    r2 = np.where(keep, r2, 1.0)
    spectrum = [[None] * 3 for _ in range(3)]
    for a in range(3):
        for b in range(a, 3):
            comp = keep * (3 * sep[a] * sep[b] - (a == b) * r2) / r2**2.5
            s = sfft.rfftn(comp)
            assert np.max(np.abs(s.imag)) < 1e-9, "even kernel must have a real transform"
            spectrum[a][b] = spectrum[b][a] = s.real.copy()

    def interaction(p):
        ph = sfft.rfftn(p, s=size, axes=(1, 2, 3))
        eh = np.empty_like(ph)
        for a in range(3):
            eh[a] = sum(spectrum[a][b] * ph[b] for b in range(3))
        e = sfft.irfftn(eh, s=size, axes=(1, 2, 3))
        return e[:, :shape[0], :shape[1], :shape[2]]
    return interaction


def direct_field(sites, p, rows=64):
    """Pair-by-pair sum of dipole fields, without any grid or transform."""
    out = np.empty_like(p)
    for s in range(0, len(sites), rows):
        sep = sites[s:s + rows, None, :] - sites[None, :, :]
        r2 = np.sum(sep**2, axis=2)
        r2[r2 == 0] = np.inf
        inv3 = r2**-1.5
        along = np.einsum("ijk,jk->ij", sep, p)
        out[s:s + rows] = 3 * np.einsum("ij,ijk->ik", along * inv3 / r2, sep) - inv3 @ p
    return out


def dense_interaction(sites):
    sep = sites[:, None, :] - sites[None, :, :]
    r2 = np.sum(sep**2, axis=2)
    r2[r2 == 0] = np.inf
    t = 3 * sep[..., :, None] * sep[..., None, :] / (r2**2.5)[..., None, None]
    t -= np.eye(3) / (r2**1.5)[..., None, None]
    m = len(sites)
    return t.transpose(0, 2, 1, 3).reshape(3 * m, 3 * m)


def solve_dipoles(interaction, occupied, inv_alpha, axis, tol=1e-8, iterates=None):
    """Conjugate gradients from zero for a unit field along the given axis."""
    b = np.zeros((3,) + occupied.shape)
    b[axis] = occupied
    p, r, s = np.zeros_like(b), b.copy(), b.copy()
    rho = np.vdot(r, r)
    stop, steps = tol**2 * rho, 0
    while rho > stop:
        a_s = occupied * (inv_alpha * s - interaction(s))
        curvature = np.vdot(s, a_s)
        assert curvature > 0 and steps < 200, "matrix not positive definite"
        length = rho / curvature
        p += length * s
        r -= length * a_s
        new = np.vdot(r, r)
        s = r + (new / rho) * s
        rho, steps = new, steps + 1
        if iterates is not None:
            iterates.append(p.copy())
    return p, steps


def lattice_symbol(k, eta):
    """Ewald sum of T(R) exp(-i k.R) over nonzero sites of the unit cubic lattice."""
    n = np.array(list(product(range(-3, 4), repeat=3)), float)
    R = n[np.any(n != 0, axis=1)]
    r = np.linalg.norm(R, axis=1)
    g = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2)
    B = erfc(eta * r) / r**3 + g / r**2
    C = 3 * erfc(eta * r) / r**5 + g * (2 * eta**2 + 3 / r**2) / r**2
    short = C[:, None, None] * R[:, :, None] * R[:, None, :] - B[:, None, None] * np.eye(3)
    out = np.einsum("kr,rab->kab", np.cos(k @ R.T), short)
    q = k[:, None, :] + 2 * np.pi * n[None]
    q2 = np.sum(q**2, axis=2)
    weight = -4 * np.pi * np.exp(-q2 / (4 * eta**2)) / q2
    out += np.einsum("kg,kga,kgb->kab", weight, q, q)
    return out + 4 * eta**3 / (3 * np.sqrt(np.pi)) * np.eye(3)


def x_of(eps):
    return (eps - 1) / (eps + 2)


def eps_of(x):
    return (1 + 2 * x) / (1 - x)


def inverse_alpha(eps):
    return 4 * np.pi / (3 * x_of(eps))


def maxwell_garnett(eps, porosity):
    c = porosity * (1 - eps) / (1 + 2 * eps)
    return eps * (1 + 2 * c) / (1 - c)


# Inputs of the example (rough typical values for a porous organosilicate film)
eps_matrix, target_porosity = 3.0, 0.30
diameter_nm, pore_nm, mean_field = 8.0, 2.0, 1.0        # nm, nm, MV/cm
inv_alpha = inverse_alpha(eps_matrix)
x_matrix = x_of(eps_matrix)
rng = np.random.default_rng(7)

# Kernel against the field of two opposite charges
place, moment, h = np.array([1.3, -0.7, 2.1]), np.array([0.4, 0.9, -0.5]), 1e-3
plus, minus = place - h * moment / 2, place + h * moment / 2
pair_field = (plus / np.linalg.norm(plus)**3 - minus / np.linalg.norm(minus)**3) / h
kernel_field = direct_field(np.array([place, [0, 0, 0]]), np.array([[0, 0, 0], moment]))[0]
assert np.allclose(pair_field, kernel_field, atol=1e-6)

# FFT product against the direct sum, with and without padding
shape = (5, 3, 7)
occupied = rng.random(shape) < 0.7
sites = np.argwhere(occupied).astype(float)
p_test = rng.normal(size=(3,) + shape) * occupied
exact = direct_field(sites, p_test[:, occupied].T)
small_interaction = make_interaction(shape)
fft_error = np.linalg.norm(small_interaction(p_test)[:, occupied].T - exact) / np.linalg.norm(exact)
wrapped = make_interaction(shape, pad=1)(p_test)[:, occupied].T
wrap_error = np.linalg.norm(wrapped - exact) / np.linalg.norm(exact)
assert fft_error < 1e-12 and wrap_error > 0.05

# Spectrum of the infinite lattice
ticks = np.linspace(0, np.pi, 13)
k_list = [(ticks[i], ticks[j], ticks[l]) for i in range(13) for j in range(i + 1)
          for l in range(j + 1) if i > 0]
k_list = np.array(k_list + [(1e-3, 0, 0)])
symbol = lattice_symbol(k_list, np.sqrt(np.pi))
assert np.allclose(symbol, lattice_symbol(k_list, 2.0), atol=1e-8)
assert np.max(np.abs(np.trace(symbol, axis1=1, axis2=2))) < 1e-8
bands = np.linalg.eigvalsh(symbol)
assert np.allclose(bands[-1], np.array([-8, 4, 4]) * np.pi / 3, atol=1e-3)
lam_min, lam_max = bands.min(), bands.max()
k_top = k_list[np.argmax(bands[:, 2])] / np.pi
k_low = k_list[np.argmin(bands[:, 0])] / np.pi
cube = np.array(list(product(range(6), repeat=3)), float)
cube_eigs = np.linalg.eigvalsh(dense_interaction(cube))
assert lam_min - 1e-8 < cube_eigs[0] and cube_eigs[-1] < lam_max + 1e-8
n_col = 24
i, j, _ = np.indices((n_col,) * 3)
columns = np.zeros((3,) + (n_col,) * 3)
columns[2] = (-1.0)**(i + j)
column_value = np.vdot(columns, make_interaction((n_col,) * 3)(columns)) / n_col**3
assert 0.9 * lam_max < column_value < lam_max
eps_limit = eps_of(4 * np.pi / (3 * lam_max))
eps_water = 80.0
assert inverse_alpha(eps_water) < column_value   # an actual negative direction exists
kappa = (inv_alpha - lam_min) / (inv_alpha - lam_max)
rate = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
step_bound = int(np.ceil(np.log(1e-8 / (2 * np.sqrt(kappa))) / np.log(rate)))

# Krylov iterates against a dense solution
A = inv_alpha * np.eye(3 * len(sites)) - dense_interaction(sites)
b = np.tile([0.0, 0.0, 1.0], len(sites))
p_dense = np.linalg.solve(A, b)
history = []
solve_dipoles(small_interaction, occupied, inv_alpha, 2, iterates=history)
energy = b @ p_dense
for step, iterate in enumerate(history, 1):
    v = iterate[:, occupied].T.ravel()
    err2 = (p_dense - v) @ A @ (p_dense - v)
    assert abs((energy - b @ v) - err2) < 1e-11 * energy
    assert np.sqrt(err2 / energy) <= 2 * rate**step
    if step == 4:
        err4, gap4 = np.sqrt(err2 / energy), (energy - b @ v) / energy
dense_error = np.linalg.norm(v - p_dense) / np.linalg.norm(p_dense)
assert dense_error < 1e-7


# Measured cost of one product
def best_time(function, repeats):
    times = []
    for _ in range(repeats):
        start = time.perf_counter()
        result = function()
        times.append(time.perf_counter() - start)
    return min(times), result


t_fft, t_direct = {}, {}
interactions = {n: make_interaction((n,) * 3) for n in (8, 16, 24, 32)}
for n in (16, 32):
    q_test = rng.normal(size=(3, n, n, n))
    t_fft[n], fft_result = best_time(lambda: interactions[n](q_test), 6)
    if n == 16:
        q16, f16 = q_test, fft_result
for n, repeats in ((8, 4), (16, 1)):
    pts = np.array(list(product(range(n), repeat=3)), float)
    vec = q16[:, :n, :n, :n].reshape(3, -1).T.copy()
    t_direct[n], direct_result = best_time(lambda: direct_field(pts, vec), repeats)
assert np.allclose(direct_result, f16.reshape(3, -1).T, atol=1e-10)
power_fft = np.log(t_fft[32] / t_fft[16]) / np.log(8)
power_direct = np.log(t_direct[16] / t_direct[8]) / np.log(8)
assert power_direct > 1.6 and power_fft < 1.6 and t_direct[16] > 20 * t_fft[16]


# Spherical samples, coordinates in units of the sphere diameter
def sphere(n):
    c = (np.arange(n) + 0.5) / n - 0.5
    xyz = np.array(np.meshgrid(c, c, c, indexing="ij"))
    return xyz, np.sum(xyz**2, axis=0) < 0.25


def sphere_x(p, axis, inside):
    return 4 * np.pi / 3 * p[axis].sum() / inside.sum()


solid = {}
for n in (8, 32):
    _, inside = sphere(n)
    p, _ = solve_dipoles(interactions[n], inside, inv_alpha, 2)
    solid[n] = eps_of(sphere_x(p, 2, inside))
assert abs(solid[32] - eps_matrix) < 0.05
assert abs(solid[32] - eps_matrix) < abs(solid[8] - eps_matrix)
xyz, inside = sphere(32)
shell = inside & (np.sum(xyz**2, axis=0) > 0.25**2)
hollow_porosity = 1 - shell.sum() / inside.sum()
p, _ = solve_dipoles(interactions[32], shell, inv_alpha, 2)
hollow = eps_of(sphere_x(p, 2, inside))
hollow_mg = maxwell_garnett(eps_matrix, hollow_porosity)
hollow_cm = eps_of((1 - hollow_porosity) * x_matrix)
assert abs(hollow - hollow_mg) < 0.04 and abs(hollow - hollow_mg) < abs(hollow - hollow_cm)


def carve(xyz, inside, centres):
    full = inside.copy()
    for c in centres:
        full &= np.sum((xyz - c[:, None, None, None])**2, axis=0) > (pore_nm / diameter_nm / 2)**2
    return full


def random_pores(seed):
    gen = np.random.default_rng(seed)
    xyz, inside = sphere(32)
    full, centres = inside.copy(), []
    reach = 0.5 + pore_nm / diameter_nm / 2
    while full.sum() > (1 - target_porosity) * inside.sum():
        c = gen.uniform(-reach, reach, 3)
        if c @ c < reach**2:
            centres.append(c)
            full = carve(xyz, full, [c])
    return centres


def porous_sample(n, centres):
    xyz, inside = sphere(n)
    full = carve(xyz, inside, centres)
    runs = [solve_dipoles(interactions[n], full, inv_alpha, a) for a in range(3)]
    x_dir = np.array([sphere_x(runs[a][0], a, inside) for a in range(3)])
    porosity = 1 - full.sum() / inside.sum()
    assert x_dir.mean() >= (1 - porosity) * x_matrix - 1e-10   # density law is a floor for the mean over the axes
    return dict(k=eps_of(x_dir.mean()), x=x_dir, phi=porosity, full=full, inside=inside,
                p=runs[2][0], steps=max(r[1] for r in runs),
                cm=eps_of((1 - porosity) * x_matrix))


centres = random_pores(1)
by_cells = {n: porous_sample(n, centres) for n in (16, 24, 32)}
main = by_cells[32]
assert main["steps"] <= step_bound
k_eff, phi = main["k"], main["phi"]
k_mg = maxwell_garnett(eps_matrix, phi)
phi_inferred = 1 - x_of(k_eff) / x_matrix
ensemble = [porous_sample(16, random_pores(seed)) for seed in range(1, 9)]
k_all = np.array([s["k"] for s in ensemble])
excess = np.array([s["k"] - s["cm"] for s in ensemble])

# Fields, scaled so that the mean field in the sphere has the chosen value
applied = mean_field / (1 - main["x"][2])
cell_field = main["p"][:, main["full"]] * inv_alpha * (1 - x_matrix) * applied
matrix_mean = cell_field[2].mean()
matrix_p99 = np.percentile(np.linalg.norm(cell_field, axis=0), 99)
pore_balance = (mean_field - (1 - phi) * matrix_mean) / phi
empty = main["inside"] & ~main["full"]
pore_direct = applied * (1 + interactions[32](main["p"])[2][empty].mean())
assert abs(pore_direct - pore_balance) < 0.05 * mean_field

# Neglected effects, rough estimates: water as droplets in a uniform host,
# heating through the density law
water_fraction, expansion, heating = 0.01, 5e-5, 80.0     # -, 1/K (volume), K
frequency, leakage, barrier_eV, strength = 1e10, 1e-9, 3.0, 5.0  # Hz, A/cm2, eV, MV/cm
dk_water = 3 * water_fraction * k_eff * (eps_water - k_eff) / (eps_water + 2 * k_eff)
dk_heat = -expansion * heating * (k_eff - 1) * (k_eff + 2) / 3
phase = 2 * np.pi * frequency * np.sqrt(k_eff) * diameter_nm * 1e-9 / const.c
sigma = leakage * 1e4 / (mean_field * 1e8)
loss = sigma / (2 * np.pi * frequency * const.epsilon_0 * k_eff)
tunnel = (4 * np.sqrt(2 * const.m_e) * (barrier_eV * const.e)**1.5
          / (3 * const.hbar * const.e * matrix_p99 * 1e8))

cell_nm = diameter_nm / 32
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
alpha_nm3 = cell_nm**3 / inv_alpha
n_dip = int(main["full"].sum())
print(f"FFT vs direct product, relative error: {fft_error:.1e}")
print(f"Same without padding, relative error: {wrap_error:.3f}")
print(f"Lattice spectrum max: {lam_max:.4f} /d^3 at k d/pi = {np.round(k_top, 3)}")
print(f"Lattice spectrum min: {lam_min:.4f} /d^3 at k d/pi = {np.round(k_low, 3)}")
print(f"6x6x6 cube spectrum: {cube_eigs[0]:.4f} to {cube_eigs[-1]:.4f} /d^3")
print(f"Staggered columns, 24^3 cube: {column_value:.4f} /d^3")
print(f"Largest safe matrix permittivity: {eps_limit:.2f}")
print(f"1/alpha for water-like cells (eps {eps_water:.0f}): {inverse_alpha(eps_water):.4f} /d^3")
print(f"Matrix k: {eps_matrix:.2f}; x_m: {x_matrix:.4f}; 1/alpha: {inv_alpha:.4f} /d^3")
print(f"Condition number bound: {kappa:.3f}; rate q: {rate:.4f}")
print(f"Small test: {len(sites)} dipoles, {len(history)} CG steps, error {dense_error:.1e}")
print(f"Step 4: energy-norm error {err4:.2e}, bound {2 * rate**4:.2e}")
print(f"Step 4: relative gap of total dipole {gap4:.2e}")
print(f"Direct product time, 512 / 4096 dipoles: {t_direct[8]*1e3:.2f} / {t_direct[16]*1e3:.1f} ms")
print(f"FFT product time, 4096 / 32768 sites: {t_fft[16]*1e3:.2f} / {t_fft[32]*1e3:.2f} ms")
print(f"Measured cost exponents, direct / FFT: {power_direct:.2f} / {power_fft:.2f}")
print(f"Speed-up at 4096 dipoles: {t_direct[16] / t_fft[16]:.0f}")
print(f"Solid sphere k, 8 / 32 cells across: {solid[8]:.4f} / {solid[32]:.4f}")
print(f"Hollow sphere porosity: {hollow_porosity:.4f}; k from solver: {hollow:.4f}")
print(f"Hollow sphere k, Maxwell Garnett / density law: {hollow_mg:.4f} / {hollow_cm:.4f}")
print(f"Sphere / pore diameter: {diameter_nm:.1f} / {pore_nm:.1f} nm; cell: {cell_nm:.3f} nm")
print(f"Cell polarizability: {alpha_nm3:.4e} nm^3 = {alpha_nm3 / bohr_nm**3:.3f} bohr^3")
print(f"Pores drawn: {len(centres)}; dipoles: {n_dip}; porosity: {phi:.4f}")
print(f"Dense matrix would need: {(3 * n_dip)**2 * 8 / 1e9:.1f} GB")
print(f"CG steps (residual 1e-8): {main['steps']}; bound: {step_bound}")
print(f"x along x, y, z: {np.round(main['x'], 5)}")
print(f"Effective k: {k_eff:.4f}")
print(f"Density-law k: {main['cm']:.4f}; Maxwell Garnett k: {k_mg:.4f}")
print(f"Porosity inferred from density law: {phi_inferred:.4f}")
for n, s in by_cells.items():
    print(f"Cell {diameter_nm / n:.3f} nm: porosity {s['phi']:.4f}, k {s['k']:.4f}, "
          f"above density law {s['k'] - s['cm']:.4f}, steps {s['steps']}")
print(f"8 samples, 0.5 nm cells: k mean {k_all.mean():.4f}, std {k_all.std(ddof=1):.4f}")
print(f"8 samples, k above density law: mean {excess.mean():.4f}, std {excess.std(ddof=1):.4f}")
print(f"Mean field: {mean_field:.2f} MV/cm; applied far field: {applied:.4f} MV/cm")
print(f"Matrix field, mean / 99th percentile: {matrix_mean:.4f} / {matrix_p99:.4f} MV/cm")
print(f"Pore field, balance / direct: {pore_balance:.4f} / {pore_direct:.4f} MV/cm")
print(f"Moisture, {water_fraction:.0%} by volume: k change {dk_water:+.4f}")
print(f"Heating {heating:.0f} K, expansion {expansion:.0e} /K: k change {dk_heat:+.4f}")
print(f"Retardation phase across sphere at {frequency/1e9:.0f} GHz: {phase:.1e} rad")
print(f"Leakage {leakage:.0e} A/cm2: conduction/displacement {loss:.1e}")
print(f"Tunnelling exponent, {barrier_eV:.0f} eV barrier, 99th pct field: {tunnel:.0f}")
print(f"99th pct field / rough strength {strength:.0f} MV/cm: {matrix_p99 / strength:.3f}")
print("PASS")
```

Running it gives:

```
FFT vs direct product, relative error: 4.2e-16
Same without padding, relative error: 0.574
Lattice spectrum max: 5.3536 /d^3 at k d/pi = [1. 1. 0.]
Lattice spectrum min: -9.6874 /d^3 at k d/pi = [1. 0. 0.]
6x6x6 cube spectrum: -8.8258 to 5.0197 /d^3
Staggered columns, 24^3 cube: 5.2159 /d^3
Largest safe matrix permittivity: 11.79
1/alpha for water-like cells (eps 80): 4.3479 /d^3
Matrix k: 3.00; x_m: 0.4000; 1/alpha: 10.4720 /d^3
Condition number bound: 3.939; rate q: 0.3299
Small test: 78 dipoles, 14 CG steps, error 8.2e-09
Step 4: energy-norm error 3.24e-03, bound 2.37e-02
Step 4: relative gap of total dipole 1.05e-05
Direct product time, 512 / 4096 dipoles: 18.73 / 1263.5 ms
FFT product time, 4096 / 32768 sites: 4.86 / 30.09 ms
Measured cost exponents, direct / FFT: 2.03 / 0.88
Speed-up at 4096 dipoles: 260
Solid sphere k, 8 / 32 cells across: 3.0331 / 3.0119
Hollow sphere porosity: 0.1261; k from solver: 2.6880
Hollow sphere k, Maxwell Garnett / density law: 2.6870 / 2.6123
Sphere / pore diameter: 8.0 / 2.0 nm; cell: 0.250 nm
Cell polarizability: 1.4921e-03 nm^3 = 10.069 bohr^3
Pores drawn: 47; dipoles: 11957; porosity: 0.3071
Dense matrix would need: 10.3 GB
CG steps (residual 1e-8): 16; bound: 18
x along x, y, z: [0.29067 0.28881 0.29159]
Effective k: 2.2275
Density-law k: 2.1503; Maxwell Garnett k: 2.2741
Porosity inferred from density law: 0.2741
Cell 0.500 nm: porosity 0.3065, k 2.2207, above density law 0.0691, steps 16
Cell 0.333 nm: porosity 0.3067, k 2.2246, above density law 0.0735, steps 16
Cell 0.250 nm: porosity 0.3071, k 2.2275, above density law 0.0771, steps 16
8 samples, 0.5 nm cells: k mean 2.2273, std 0.0139
8 samples, k above density law: mean 0.0676, std 0.0023
Mean field: 1.00 MV/cm; applied far field: 1.4116 MV/cm
Matrix field, mean / 99th percentile: 0.8910 / 1.2063 MV/cm
Pore field, balance / direct: 1.2458 / 1.2560 MV/cm
Moisture, 1% by volume: k change +0.0615
Heating 80 K, expansion 5e-05 /K: k change -0.0069
Retardation phase across sphere at 10 GHz: 2.5e-06 rad
Leakage 1e-09 A/cm2: conduction/displacement 8.1e-14
Tunnelling exponent, 3 eV barrier, 99th pct field: 294
99th pct field / rough strength 5 MV/cm: 0.241
PASS
```
